\section*{Square-root law for a solution film under dimeric anion vapours}

A film $\mathrm{AC}_y\mathrm{D}_{1-y}$ contains one cation A and two anions, C and D, which share a sublattice. In equilibrium with a vapour that contains the dimers $\mathrm{C}_2$ and $\mathrm{D}_2$, the ratio of the activities of AC and AD in the film is proportional to the square root of the ratio of the two dimer pressures. The derivation below builds the Gibbs energy of the film, takes its chemical potentials and balances them against those of the vapour.

\subsection*{Premises and conventions}

\begin{enumerate}
\item \textbf{Equilibrium.} Film and vapour have the same temperature $T$ and exchange atoms of all three elements. The reactions within the vapour are also in equilibrium. No condensed phase other than the solution takes part.

\item \textbf{Stoichiometric bulk film.} The film has $N$ cation sites, all occupied by A, and $N$ anion sites, each occupied by C or D. The fraction of anion sites holding C is $y$, and the crystal structure is the same for all $y$. We take the limit of large $N$ and give the film no surface, interface, substrate-strain or pressure--volume term.

\item \textbf{Regular solution.} The anions are distributed at random. Each anion site has $z$ nearest neighbours on its own sublattice, and a neighbouring pair has the energy $\varepsilon_{\mathrm{CC}}$, $\varepsilon_{\mathrm{DD}}$ or $\varepsilon_{\mathrm{CD}}$, independent of $y$. All other contributions to the Gibbs energy, including the vibrational one, are linear in $y$.

\item \textbf{Ideal vapour.} The vapour is an ideal gas mixture that contains A atoms, $\mathrm{C}_2$ and $\mathrm{D}_2$, and further species where they are named. A species $i$ with partial pressure $p_i$ has the chemical potential
\begin{equation}
\mu_i=\mu_i^\circ(T)+RT\ln\frac{p_i}{p^\circ},
\label{eq:gas}
\end{equation}
where $R$ is the gas constant and $p^\circ=100$ kPa is the standard pressure.
\end{enumerate}

Molar quantities of the film refer to one mole of formula units, that is, to one mole of anion sites. Molar quantities of a gas species refer to one mole of its molecules. The standard states of AC and AD are the pure compounds in the structure of the film, with molar Gibbs energies $g_{\mathrm{AC}}^\circ$ and $g_{\mathrm{AD}}^\circ$. A reaction Gibbs energy is that of the products minus that of the reactants. A prime denotes a derivative with respect to $y$ at fixed temperature.

\subsection*{Step 1: Gibbs energy of the film}

The cation sublattice has a single arrangement and contributes no configurational entropy. The $Ny$ atoms of C and $N(1-y)$ atoms of D can be placed on the anion sites in
\begin{equation}
\Omega=\frac{N!}{(Ny)!\,[N(1-y)]!}
\end{equation}
ways, which have equal weight by premise 3. In Stirling's formula, $\ln M!=M\ln M-M+O(\ln M)$, the remainder contributes nothing per site as $N\to\infty$. The terms linear in $N$ cancel between numerator and denominator, and so do the terms in $N\ln N$. Boltzmann's relation $S=k_{\mathrm B}\ln\Omega$ then gives the molar entropy of mixing
\begin{equation}
s_{\mathrm{mix}}=-R\,[\,y\ln y+(1-y)\ln(1-y)\,].
\label{eq:entropy}
\end{equation}

The anion sublattice has $zN/2$ neighbouring pairs, where the factor $1/2$ prevents counting each pair twice. With random occupation a pair is CC with probability $y^2$, DD with probability $(1-y)^2$ and CD with probability $2y(1-y)$. The total pair energy is therefore
\begin{equation}
E=\frac{zN}{2}\left[y^2\varepsilon_{\mathrm{CC}}+(1-y)^2\varepsilon_{\mathrm{DD}}+2y(1-y)\varepsilon_{\mathrm{CD}}\right].
\end{equation}
Substituting $y^2=y-y(1-y)$ and $(1-y)^2=(1-y)-y(1-y)$ separates it into a linear part and a mixing part:
\begin{equation}
E=\frac{zN}{2}\left[y\,\varepsilon_{\mathrm{CC}}+(1-y)\,\varepsilon_{\mathrm{DD}}\right]
+zN\,y(1-y)\left[\varepsilon_{\mathrm{CD}}-\frac{\varepsilon_{\mathrm{CC}}+\varepsilon_{\mathrm{DD}}}{2}\right].
\end{equation}
The linear part, together with the other linear contributions of premise 3, is contained in the Gibbs energies of the pure compounds. Per mole, the mixing part is $Wy(1-y)$, with the interaction parameter
\begin{equation}
W=zN_{\mathrm{Av}}\left[\varepsilon_{\mathrm{CD}}-\frac{\varepsilon_{\mathrm{CC}}+\varepsilon_{\mathrm{DD}}}{2}\right],
\end{equation}
where $N_{\mathrm{Av}}$ is the Avogadro constant. A positive $W$ thus means that an unlike pair has a higher energy than the mean of the two like pairs. Adding the linear part, the mixing energy and $-Ts_{\mathrm{mix}}$ from Eq.~\eqref{eq:entropy} gives the molar Gibbs energy
\begin{equation}
g(y)=y\,g_{\mathrm{AC}}^\circ+(1-y)\,g_{\mathrm{AD}}^\circ
+RT\,[\,y\ln y+(1-y)\ln(1-y)\,]+Wy(1-y).
\label{eq:g}
\end{equation}

\subsection*{Step 2: Chemical potentials in the film}

By premise 2 the amount of A equals the sum of the amounts of C and D, so the film has two independent amounts. We choose those of the compounds, $n_{\mathrm{AC}}$ and $n_{\mathrm{AD}}$. With $n=n_{\mathrm{AC}}+n_{\mathrm{AD}}$ and $y=n_{\mathrm{AC}}/n$, the Gibbs energy of the film is $G=n\,g(y)$, and
\begin{equation}
\frac{\partial y}{\partial n_{\mathrm{AC}}}=\frac{1-y}{n},\qquad
\frac{\partial y}{\partial n_{\mathrm{AD}}}=-\frac{y}{n}.
\end{equation}
Differentiating $G$ with respect to each amount, with the other held fixed, gives by the product and chain rules
\begin{equation}
\mu_{\mathrm{AC}}=g+(1-y)\,g',\qquad \mu_{\mathrm{AD}}=g-y\,g'.
\label{eq:tangent}
\end{equation}
The derivative of Eq.~\eqref{eq:g} is
\begin{equation}
g'=g_{\mathrm{AC}}^\circ-g_{\mathrm{AD}}^\circ+RT\ln\frac{y}{1-y}+W(1-2y).
\label{eq:gprime}
\end{equation}
When this is inserted in $\mu_{\mathrm{AC}}$, the terms in $g_{\mathrm{AD}}^\circ$ and in $\ln(1-y)$ cancel, and the coefficient of $W$ becomes $y(1-y)+(1-y)(1-2y)=(1-y)^2$. In $\mu_{\mathrm{AD}}$ the terms in $g_{\mathrm{AC}}^\circ$ and in $\ln y$ cancel, and the coefficient of $W$ becomes $y(1-y)-y(1-2y)=y^2$. Hence
\begin{align}
\mu_{\mathrm{AC}}&=g_{\mathrm{AC}}^\circ+RT\ln y+W(1-y)^2,\\
\mu_{\mathrm{AD}}&=g_{\mathrm{AD}}^\circ+RT\ln(1-y)+Wy^2.
\end{align}
We define the activity $a$ of each compound by $\mu=g^\circ+RT\ln a$ and write $w=W/RT$. The two activities are then
\begin{equation}
a_{\mathrm{AC}}=y\,e^{w(1-y)^2},\qquad a_{\mathrm{AD}}=(1-y)\,e^{wy^2}.
\label{eq:activities}
\end{equation}

\subsection*{Step 3: Equilibrium with the vapour}

Atoms pass between vapour and film through the two reactions
\begin{equation}
\mathrm{A(g)}+\tfrac12\,\mathrm{C}_2\mathrm{(g)}\rightleftharpoons\mathrm{AC(film)},\qquad
\mathrm{A(g)}+\tfrac12\,\mathrm{D}_2\mathrm{(g)}\rightleftharpoons\mathrm{AD(film)}.
\end{equation}
Advancing the first by $d\xi$ at fixed temperature and total pressure changes the Gibbs energy of film plus vapour by $(\mu_{\mathrm{AC}}-\mu_{\mathrm A}-\tfrac12\mu_{\mathrm{C}_2})\,d\xi$. At equilibrium this change vanishes for either sign of $d\xi$. The second reaction can be advanced independently, so the same argument applies to it, and
\begin{equation}
\mu_{\mathrm{AC}}=\mu_{\mathrm A}+\tfrac12\mu_{\mathrm{C}_2},\qquad
\mu_{\mathrm{AD}}=\mu_{\mathrm A}+\tfrac12\mu_{\mathrm{D}_2}.
\label{eq:balance}
\end{equation}
The same $\mu_{\mathrm A}$ stands in both conditions because both reactions draw A from one vapour. With the monatomic gas at $p^\circ$ as reference, this common chemical potential corresponds to the activity $a_{\mathrm A}=p_{\mathrm A}/p^\circ$.

The standard Gibbs energies of the two reactions are
\begin{equation}
\Delta G_{\mathrm C}^\circ=g_{\mathrm{AC}}^\circ-\mu_{\mathrm A}^\circ-\tfrac12\mu_{\mathrm{C}_2}^\circ,\qquad
\Delta G_{\mathrm D}^\circ=g_{\mathrm{AD}}^\circ-\mu_{\mathrm A}^\circ-\tfrac12\mu_{\mathrm{D}_2}^\circ,
\end{equation}
and their equilibrium constants are $K_{\mathrm C}=\exp(-\Delta G_{\mathrm C}^\circ/RT)$ and $K_{\mathrm D}=\exp(-\Delta G_{\mathrm D}^\circ/RT)$. Inserting Eqs.~\eqref{eq:gas} and \eqref{eq:activities} in Eq.~\eqref{eq:balance}, dividing by $RT$ and exponentiating gives two mass-action relations:
\begin{align}
y\,e^{w(1-y)^2}&=K_{\mathrm C}\,a_{\mathrm A}\left(\frac{p_{\mathrm{C}_2}}{p^\circ}\right)^{1/2},\label{eq:massC}\\
(1-y)\,e^{wy^2}&=K_{\mathrm D}\,a_{\mathrm A}\left(\frac{p_{\mathrm{D}_2}}{p^\circ}\right)^{1/2}.\label{eq:massD}
\end{align}

\subsection*{Step 4: The square-root law}

Divide Eq.~\eqref{eq:massC} by Eq.~\eqref{eq:massD}. On the right, $a_{\mathrm A}$ and $p^\circ$ cancel. On the left, the exponents combine through $(1-y)^2-y^2=1-2y$. The result is
\begin{equation}
\boxed{\;\frac{y}{1-y}\,\exp\!\left[\frac{W(1-2y)}{RT}\right]
=K\left(\frac{p_{\mathrm{C}_2}}{p_{\mathrm{D}_2}}\right)^{1/2}\;}
\label{eq:law}
\end{equation}
with the dimensionless constant
\begin{equation}
K=\frac{K_{\mathrm C}}{K_{\mathrm D}}=e^{-\Delta G^\circ/RT},\qquad
\Delta G^\circ=g_{\mathrm{AC}}^\circ-g_{\mathrm{AD}}^\circ-\tfrac12\left(\mu_{\mathrm{C}_2}^\circ-\mu_{\mathrm{D}_2}^\circ\right).
\label{eq:K}
\end{equation}
Equation~\eqref{eq:law} holds under premises 1 to 4 for $0<y<1$. The quantity $\Delta G^\circ=\Delta G_{\mathrm C}^\circ-\Delta G_{\mathrm D}^\circ$ is the standard Gibbs energy of the exchange reaction
\begin{equation}
\mathrm{AD(film)}+\tfrac12\,\mathrm{C}_2\mathrm{(g)}\rightleftharpoons\mathrm{AC(film)}+\tfrac12\,\mathrm{D}_2\mathrm{(g)}.
\end{equation}
This reaction contains no free A, so $K$ does not depend on the reference state chosen for A. Replacing one anion consumes half a molecule of $\mathrm{C}_2$ and releases half a molecule of $\mathrm{D}_2$, and these coefficients are the exponent in Eq.~\eqref{eq:law}.

Write $r=p_{\mathrm{C}_2}/p_{\mathrm{D}_2}$ for the pressure ratio. For an ideal solution, $W=0$, the law is solved by
\begin{equation}
y_{\mathrm{id}}=\frac{K\sqrt r}{1+K\sqrt r}.
\label{eq:ideal}
\end{equation}
For any $W$, the exponential in Eq.~\eqref{eq:law} tends to $e^{w}$ as $y\to0$ and to $e^{-w}$ as $y\to1$. The dilute limits are therefore
\begin{equation}
y\simeq e^{-w}K\sqrt r\quad(r\to0),\qquad
1-y\simeq\frac{e^{-w}}{K\sqrt r}\quad(r\to\infty).
\end{equation}
At both ends a positive $W$ lowers the fraction of the minority anion by the factor $e^{-w}$ relative to the ideal solution.

\subsection*{Step 5: Which solution is the stable one}

Taking the logarithm of Eq.~\eqref{eq:law} puts it in the form
\begin{equation}
f(y)=\lambda,\qquad f(y)=\ln\frac{y}{1-y}+w(1-2y),\qquad \lambda=\ln K+\tfrac12\ln r.
\label{eq:log}
\end{equation}
To decide on stability, hold the amount of A in the film fixed and treat the vapour as a reservoir with fixed dimer pressures. One mole of film has taken $y/2$ moles of $\mathrm{C}_2$ and $(1-y)/2$ moles of $\mathrm{D}_2$ from the reservoir. Up to a constant, the Gibbs energy of film plus reservoir per mole of film is then
\begin{equation}
\Phi(y)=g(y)-\frac{y}{2}\,\mu_{\mathrm{C}_2}-\frac{1-y}{2}\,\mu_{\mathrm{D}_2}.
\label{eq:Phi}
\end{equation}
Equations~\eqref{eq:gas}, \eqref{eq:gprime} and \eqref{eq:K} give its derivatives:
\begin{equation}
\frac{\Phi'}{RT}=f(y)-\lambda,\qquad
\frac{\Phi''}{RT}=f'(y)=\frac{1}{y(1-y)}-2w.
\end{equation}
The roots of Eq.~\eqref{eq:law} are thus the stationary points of $\Phi$, and the stable composition is the one with the lowest $\Phi$.

\paragraph{The case $W<2RT$.} Since $y(1-y)\le1/4$, we have $f'\ge4-2w>0$. The function $f$ rises monotonically from $-\infty$ to $+\infty$, so each pressure ratio has a single root, and that root is the minimum of $\Phi$. Differentiating Eq.~\eqref{eq:log} gives $f'\,dy=\tfrac12\,d\ln r$, so the response of the film to the vapour is
\begin{equation}
\frac{dy}{d\ln r}=\frac{y(1-y)}{2\,[\,1-2w\,y(1-y)\,]}.
\label{eq:slope}
\end{equation}
Because $f(1/2)=0$, the composition $y=1/2$ is reached at $r=K^{-2}$, whatever the value of $w$ in this range. The slope there is $1/(8-4w)$, which diverges as $w\to2$. At $w=2$ the root is still single, because $f'$ is positive except at the one point $y=1/2$.

\paragraph{The case $W>2RT$.} Now $f'$ is negative between the two compositions $y=\tfrac12\bigl(1\pm\sqrt{1-2/w}\bigr)$, so $f$ rises, falls and rises again. Since $f(1-y)=-f(y)$, its three zeros are $y_{\mathrm b}$, $1/2$ and $1-y_{\mathrm b}$, where $y_{\mathrm b}$ denotes the zero below $1/2$. The mixing terms of $g$ are symmetric under $y\to1-y$, which leaves
\begin{equation}
\Phi(y)-\Phi(1-y)=RT\,\lambda\,(1-2y).
\end{equation}
For $\lambda>0$ each composition below $1/2$ therefore has a higher $\Phi$ than its mirror image. The stable root lies above $1/2$, where $f=\lambda>0$ requires $y>1-y_{\mathrm b}$. For $\lambda<0$ the same argument gives $y<y_{\mathrm b}$. At $\lambda=0$ the minima at $y_{\mathrm b}$ and $1-y_{\mathrm b}$ are equally deep, and these two compositions coexist. The stable composition thus jumps across a miscibility gap as $r$ passes $K^{-2}$, and Eq.~\eqref{eq:law} describes a stable homogeneous film outside that gap.

\subsection*{Step 6: The cation pressure}

The activity of A has cancelled from the law, but Eqs.~\eqref{eq:massC} and \eqref{eq:massD} are two conditions, and their ratio uses up one of them. Once $y$ is known, the remaining condition fixes the equilibrium pressure of A:
\begin{equation}
p_{\mathrm A}^{\mathrm{eq}}=p^\circ\,\frac{(1-y)\,e^{wy^2}}{K_{\mathrm D}}\left(\frac{p^\circ}{p_{\mathrm{D}_2}}\right)^{1/2}.
\label{eq:pA}
\end{equation}
The state is therefore set by $T$, $p_{\mathrm{C}_2}$ and $p_{\mathrm{D}_2}$, which are the three degrees of freedom that Gibbs' phase rule gives for three components in two phases. Multiplying both dimer pressures by a factor $s$ leaves $y$ unchanged and multiplies $p_{\mathrm A}^{\mathrm{eq}}$ by $s^{-1/2}$.

Equation~\eqref{eq:tangent} implies $g=y\mu_{\mathrm{AC}}+(1-y)\mu_{\mathrm{AD}}$. With Eqs.~\eqref{eq:balance} and \eqref{eq:Phi}, it follows that $\Phi$ at the stable composition equals the equilibrium value of $\mu_{\mathrm A}$. Forming one mole of this film from a reservoir with the same dimer pressures and an arbitrary $p_{\mathrm A}$ changes the total Gibbs energy by
\begin{equation}
\Phi-\mu_{\mathrm A}=RT\ln\frac{p_{\mathrm A}^{\mathrm{eq}}}{p_{\mathrm A}}.
\end{equation}
Deposition lowers the Gibbs energy for $p_{\mathrm A}>p_{\mathrm A}^{\mathrm{eq}}$, and evaporation lowers it for $p_{\mathrm A}<p_{\mathrm A}^{\mathrm{eq}}$. Equation~\eqref{eq:pA} is thus the deposition limit of the film.

\subsection*{Step 7: Tetramers in place of dimers}

If the anions are supplied as $\mathrm{C}_4$ and $\mathrm{D}_4$, one formula unit takes a quarter of a molecule. The conditions \eqref{eq:balance} become $\mu_{\mathrm{AC}}=\mu_{\mathrm A}+\tfrac14\mu_{\mathrm{C}_4}$ and $\mu_{\mathrm{AD}}=\mu_{\mathrm A}+\tfrac14\mu_{\mathrm{D}_4}$. The chemical potentials of the film are unchanged, so subtracting the two conditions and exponentiating gives
\begin{equation}
\frac{y}{1-y}\,\exp\!\left[\frac{W(1-2y)}{RT}\right]
=K_4\left(\frac{p_{\mathrm{C}_4}}{p_{\mathrm{D}_4}}\right)^{1/4},
\label{eq:tetra}
\end{equation}
with a new constant defined by
\begin{equation}
-RT\ln K_4=g_{\mathrm{AC}}^\circ-g_{\mathrm{AD}}^\circ-\tfrac14\left(\mu_{\mathrm{C}_4}^\circ-\mu_{\mathrm{D}_4}^\circ\right).
\label{eq:K4}
\end{equation}
To relate $K_4$ to $K$, let $\kappa_{\mathrm C}$ be the equilibrium constant of $2\,\mathrm{C}_2\rightleftharpoons\mathrm{C}_4$, so that $\mu_{\mathrm{C}_4}^\circ=2\mu_{\mathrm{C}_2}^\circ-RT\ln\kappa_{\mathrm C}$, and define $\kappa_{\mathrm D}$ likewise. Substitution in Eq.~\eqref{eq:K4}, and the mass-action relation $p_{\mathrm{C}_4}/p^\circ=\kappa_{\mathrm C}(p_{\mathrm{C}_2}/p^\circ)^2$ with its counterpart for D, give
\begin{equation}
K_4=K\left(\frac{\kappa_{\mathrm D}}{\kappa_{\mathrm C}}\right)^{1/4},\qquad
\frac{p_{\mathrm{C}_4}}{p_{\mathrm{D}_4}}=\frac{\kappa_{\mathrm C}}{\kappa_{\mathrm D}}\,r^2.
\end{equation}
The right-hand side of Eq.~\eqref{eq:tetra} therefore equals $K\sqrt r$. In an equilibrated vapour that holds both dimers and tetramers, the two laws hold together and give the same $y$. Doubling the activity ratio $a_{\mathrm{AC}}/a_{\mathrm{AD}}$ takes a factor of 4 in the dimer pressure ratio, or a factor of 16 in the tetramer pressure ratio.

\subsection*{Step 8: The mixed dimer and the atomic composition of the vapour}

Let the anions in the vapour now be present as $\mathrm{C}_2$, $\mathrm{D}_2$ and the mixed dimer CD. The conditions \eqref{eq:balance} are unaffected by the added species, so Eq.~\eqref{eq:law} still holds with the partial pressures of $\mathrm{C}_2$ and $\mathrm{D}_2$. The equilibrium $\mathrm{C}_2+\mathrm{D}_2\rightleftharpoons2\,\mathrm{CD}$, with constant $K_{\mathrm m}$, adds the relation
\begin{equation}
p_{\mathrm{CD}}=\sqrt{K_{\mathrm m}\,p_{\mathrm{C}_2}\,p_{\mathrm{D}_2}}.
\label{eq:mixed}
\end{equation}
Let $x$ be the fraction of C among the anion atoms of the vapour, and put $u=x/(1-x)$, $q=\sqrt r$ and $b=\tfrac12\sqrt{K_{\mathrm m}}$. In an ideal gas the amounts of the species are proportional to their partial pressures. Counting atoms, and dividing numerator and denominator by $2p_{\mathrm{D}_2}$, gives
\begin{equation}
u=\frac{2p_{\mathrm{C}_2}+p_{\mathrm{CD}}}{2p_{\mathrm{D}_2}+p_{\mathrm{CD}}}=\frac{q\,(q+b)}{1+bq}.
\label{eq:atoms}
\end{equation}
This rearranges to $q^2-b(u-1)q-u=0$. The product of its roots is $-u<0$, so one root is positive:
\begin{equation}
q=\tfrac12\left[b(u-1)+\sqrt{b^2(u-1)^2+4u}\,\right].
\end{equation}
The right-hand side of Eq.~\eqref{eq:law} is $Kq$, which is now expressed through the atomic composition of the vapour. In the limit $K_{\mathrm m}\to0$, with no mixed dimers, $q=\sqrt u$. If instead the atoms pair at random, the three dimers occur in the proportions $x^2$, $(1-x)^2$ and $2x(1-x)$. Then $K_{\mathrm m}=4$ and $b=1$, and Eq.~\eqref{eq:atoms} reduces to $q=u$. With random pairing, the activity ratio in the film is proportional to the square root of the dimer pressure ratio and to the first power of the atomic ratio in the vapour.

\subsection*{Numerical illustration: a model of $\mathrm{CdSe}_y\mathrm{Te}_{1-y}$ at 900 K}

Take A = Cd, C = Se and D = Te at $T=900$ K, with $p_{\mathrm{Se}_2}=0.1$ Pa and $p_{\mathrm{Te}_2}=10$ Pa. We assume the model parameters $\Delta G_{\mathrm C}^\circ=-140$ kJ/mol, $\Delta G_{\mathrm D}^\circ=-120$ kJ/mol, $W=6$ kJ/mol and $K_{\mathrm m}=4$, and a vapour made of Cd atoms and the three dimers. The results below rest on these assumed values and belong to the model, not to the real alloy.

At this temperature $RT=7.48$ kJ/mol and $w=0.802$. Since $w<2$, each pressure ratio gives a single stable composition. The exchange reaction has $\Delta G^\circ=-20$ kJ/mol, so $K=14.5$. With $r=0.010$, Eq.~\eqref{eq:law} reads
\begin{equation}
\frac{y}{1-y}\,\exp\left[\,0.802\,(1-2y)\right]=1.45,
\end{equation}
and its root is $y=0.647$. The activities from Eq.~\eqref{eq:activities} are $a_{\mathrm{CdSe}}=0.715$ and $a_{\mathrm{CdTe}}=0.494$, and their ratio reproduces the right-hand side. Equation~\eqref{eq:pA} places the deposition limit at a cadmium pressure of 0.536 Pa. The local response from Eq.~\eqref{eq:slope} is $dy/d\ln r=0.180$.

The table repeats the calculation with the $\mathrm{Se}_2$ pressure divided and multiplied by 4 at the same $\mathrm{Te}_2$ pressure, and includes the ideal-solution value from Eq.~\eqref{eq:ideal}.

\begin{center}
\begin{tabular}{ccccc}
\hline
$p_{\mathrm{Se}_2}$ (Pa) & $K\sqrt r$ & $y_{\mathrm{id}}$ & $y$ & $p_{\mathrm{Cd}}^{\mathrm{eq}}$ (Pa)\\
\hline
0.0250 & 0.724 & 0.420 & 0.370 & 0.763\\
0.100 & 1.45 & 0.591 & 0.647 & 0.536\\
0.400 & 2.90 & 0.743 & 0.831 & 0.319\\
\hline
\end{tabular}
\end{center}

From one row to the next the activity ratio doubles, the selenium fraction rises and the cadmium pressure needed for deposition falls. In each row the positive $W$ places $y$ farther from $1/2$ than $y_{\mathrm{id}}$. The composition $y=1/2$ lies between the first two rows, at $p_{\mathrm{Se}_2}=p_{\mathrm{Te}_2}/K^2=0.0477$ Pa.

For the middle row, Eq.~\eqref{eq:mixed} gives $p_{\mathrm{SeTe}}=2.0$ Pa, so the mixed dimer carries more of the selenium in the vapour than $\mathrm{Se}_2$ does. Equation~\eqref{eq:atoms} then gives a selenium fraction $x=0.0909$ among the anion atoms of the vapour. The model film, at $y=0.647$, is richer in selenium than the vapour with which it is in equilibrium.